**Heat diffusion and pulsed self-heating in GaN on SiC**

The program tests the slab settling time $\tau=4L^2/(\pi^2\alpha)$, where $L$ is thickness and $\alpha$ is conductivity divided by heat capacity per volume. It asserts that this time and the slab heating curve agree with a discretized heat equation, and that the film time with a resistive interface agrees with a matrix eigenvalue. The formula for a heated strip is compared with a heat-kernel integral and with a two-dimensional finite-volume solution. The layered result, obtained from lateral modes and numerical Laplace inversion, is compared with the same finite-volume method at three times and in steady state. The output gives slowest time constants of 6.84 ns for 1 µm of GaN and 24.1 µs for 100 µm of SiC. At 10 W/mm, a 200 ns pulse gives a mean strip rise of 52.8 K and a current error of 15% for current inversely proportional to absolute temperature. With an ideal interface, the 1% error limit is 0.574 W/mm. The remaining lines show how interface resistance, heater width, material properties and falling current change the estimate.

## Numerical verification

```python
# RESULT UNDER TEST
# A slab heated in front and cooled behind settles in tau = 4 L^2/(pi^2 alpha).
# A 200 ns pulse is long for 1 um GaN, short for 100 um SiC, and whether it is
# isothermal follows from the channel temperature rise, not from tau alone.
# Symbols: k conductivity, C heat capacity per volume, alpha = k/C,
# L thickness, R interface resistance times area, q surface heat flux.
# A material is the tuple (k lateral, k vertical, C), all in SI units.
# Material and device inputs are rough typical values for GaN on SiC.
import numpy as np
from math import factorial, pi, sqrt, log
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import erf, exp1

GAN = (160.0, 160.0, 2.7e6)
SIC = (370.0, 370.0, 2.2e6)
L_FILM, L_SUB = 1e-6, 100e-6
WIDTH, PITCH = 1e-6, 40e-6
PULSE, T0 = 200e-9, 300.0
VOLTAGE, CURRENT = 20.0, 500.0       # V and A per metre of gate width
POWER = VOLTAGE * CURRENT          # W per metre of gate width
FLUX = POWER / WIDTH
EXPONENT, TOLERANCE = 1.0, 0.01     # current law and allowed current error
R_INTERFACE = 2e-8                 # m^2 K/W
K_FALLOFF = 1.4                    # k proportional to T^(-K_FALLOFF)
SOUND_SPEED = 5000.0               # m/s, for a one-speed phonon estimate
BREAKDOWN_FIELD = 3.0              # MV/cm
DUTY = 0.001


def close(value, reference, rel):
    assert abs(value - reference) <= rel * abs(reference), (value, reference)


def alpha(material):
    return material[1] / material[2]


def slab_time(material, length):
    return 4 * length**2 / (pi**2 * alpha(material))


def slab_fraction(t, tau):
    odd = 2 * np.arange(3000) + 1
    return 1 - 8 / pi**2 * np.sum(np.exp(-odd**2 * t / tau) / odd**2)


def slab_matrix_modes(material, length, resistance=0.0, cells=400):
    """Decay rates and modes of a finite-volume slab, insulated in front."""
    k, c = material[1], material[2]
    h = length / cells
    main = np.full(cells, 2 * k / h**2)
    main[0] = k / h**2
    main[-1] = (k / h + 1 / (h / (2 * k) + resistance)) / h
    side = np.full(cells - 1, -k / h**2)
    return eigh_tridiagonal(main / c, side / c)


def strip_centre(t, material):
    """Centre rise of a uniformly heated strip on a uniform half-space."""
    d = alpha(material)
    z = WIDTH / 2 / (2 * sqrt(d * t))
    shape = erf(z) + z / sqrt(pi) * exp1(z * z)
    return 2 * FLUX / material[1] * sqrt(d * t / pi) * shape


def strip_by_quadrature(t, material):
    """Same rise from the heat kernel, with u the root of elapsed time."""
    d = alpha(material)

    def kernel(u):
        if u == 0:
            return 2 / sqrt(pi * d)
        return 2 / sqrt(pi * d) * erf(WIDTH / (4 * sqrt(d) * u))
    area = quad(kernel, 0, sqrt(t), epsabs=0, epsrel=1e-9, limit=200)[0]
    return FLUX / material[2] * area


def stehfest_weights(order=12):
    half, weights = order // 2, []
    for i in range(1, order + 1):
        total = 0.0
        for j in range((i + 1) // 2, min(i, half) + 1):
            total += (j**half * factorial(2 * j)
                      / (factorial(half - j) * factorial(j)
                         * factorial(j - 1) * factorial(i - j)
                         * factorial(2 * j - i)))
        weights.append((-1)**(i + half) * total)
    return weights


WEIGHTS = stehfest_weights()


def modal_rise(t, film=GAN, sub=SIC, resistance=0.0, width=WIDTH,
               pitch=PITCH, centre=False):
    """Layered surface rise from lateral modes; t = None means steady."""
    n = np.arange(int(100 * pitch / width))
    lam = 2 * pi * n / pitch
    weight = np.where(n == 0, 1.0, 2.0)
    weight = weight * np.sinc(n * width / pitch)**(1 if centre else 2)

    def response(s):
        g1 = np.sqrt((film[0] * lam**2 + film[2] * s) / film[1])
        g2 = np.sqrt((sub[0] * lam**2 + sub[2] * s) / sub[1])
        below = np.tanh(g2 * L_SUB) / (sub[1] * g2) + resistance
        own, th = 1 / (film[1] * g1), np.tanh(g1 * L_FILM)
        surface = own * (below + own * th) / (own + below * th)
        return POWER / pitch * np.sum(weight * surface)
    if t is None:
        return response(1e-3)
    return sum(v * response((i + 1) * log(2) / t) / (i + 1)
               for i, v in enumerate(WEIGHTS))


def graded(length, first, cells):
    ratio = brentq(lambda r: first * (r**cells - 1) / (r - 1) - length,
                   1.0001, 3.0)
    return first * ratio**np.arange(cells)


def grid_rise(t, film=GAN, sub=SIC, resistance=0.0, falloff=0.0, steps=200):
    """Centre and strip-mean rise from 2D finite volumes, implicit in time."""
    hot, film_cells = 12, 18
    step_x = WIDTH / 2 / hot
    dx = np.r_[np.full(hot, step_x),
               graded(PITCH / 2 - WIDTH / 2, step_x, 34)]
    dz = np.r_[graded(L_FILM, 0.02e-6, film_cells),
               graded(L_SUB, 0.1e-6, 36)]
    nx, nz = len(dx), len(dz)
    size = nx * nz
    in_film = np.arange(nz) < film_cells
    kx, kz, c = [np.where(in_film, film[j], sub[j])[:, None]
                 * np.ones((1, nx)) for j in range(3)]
    joint = np.zeros((nz - 1, 1))
    joint[film_cells - 1] = resistance
    ids = np.arange(size).reshape(nz, nx)
    left = np.r_[ids[:, :-1].ravel(), ids[:-1].ravel()]
    right = np.r_[ids[:, 1:].ravel(), ids[1:].ravel()]
    source = np.zeros((nz, nx))
    source[0, :hot] = FLUX * dx[:hot]
    source = source.ravel()
    capacity = (c * dz[:, None] * dx).ravel()

    def conductance(temp):
        factor = (1 + temp.reshape(nz, nx) / T0)**(-falloff)
        rx = dx / (2 * kx * factor)
        rz = dz[:, None] / (2 * kz * factor)
        gx = dz[:, None] / (rx[:, 1:] + rx[:, :-1])
        gz = dx / (rz[1:] + rz[:-1] + joint)
        g = np.r_[gx.ravel(), gz.ravel()]
        main = np.bincount(left, g, size) + np.bincount(right, g, size)
        main[ids[-1]] += dx / rz[-1]
        off = coo_matrix((np.r_[-g, -g],
                          (np.r_[left, right], np.r_[right, left])),
                         shape=(size, size))
        return (off + diags(main)).tocsc()

    temp = np.zeros(size)
    if t is None:
        temp = splu(conductance(temp)).solve(source)
    else:
        storage = capacity * steps / t
        solver = None
        for _ in range(steps):
            if solver is None or falloff:
                solver = splu((conductance(temp) + diags(storage)).tocsc())
            temp = solver.solve(source + storage * temp)
    top = temp.reshape(nz, nx)[0, :hot]
    k_top = kz[0, :hot] * (1 + top / T0)**(-falloff)
    top = top + FLUX * dz[0] / (2 * k_top)
    return top[0], np.mean(top)


def current_drop(rise, exponent=EXPONENT):
    return 1 - (1 + rise / T0)**(-exponent)


# Slab times and heating curve against a discretized heat equation.
tau_film, tau_sub = slab_time(GAN, L_FILM), slab_time(SIC, L_SUB)
for material, length, tau in ((GAN, L_FILM, tau_film),
                              (SIC, L_SUB, tau_sub)):
    rates, modes = slab_matrix_modes(material, length)
    close(1 / rates[0], tau, 1e-4)
    h = length / len(rates)
    for t in (PULSE, 0.3 * tau, tau):
        rise = np.sum(modes[0]**2 * (1 - np.exp(-rates * t)) / rates)
        rise = rise / (material[2] * h) + h / (2 * material[1])
        close(rise * material[1] / length, slab_fraction(t, tau), 3e-3)
sub_fraction = slab_fraction(PULSE, tau_sub)
early_fraction = 2 * sqrt(alpha(SIC) * PULSE / pi) / L_SUB
close(early_fraction, sub_fraction, 3e-3)

# Film time with a resistive interface.
rates, modes = slab_matrix_modes(GAN, L_FILM, R_INTERFACE)
tau_joint = GAN[2] * L_FILM * R_INTERFACE + L_FILM**2 / (3 * alpha(GAN))
close(tau_joint, 1 / rates[0], 0.01)

# Strip formula against the kernel integral, its late form and the grid.
for material in (GAN, SIC):
    for t in (1e-11, 1e-9, PULSE):
        close(strip_centre(t, material), strip_by_quadrature(t, material), 1e-6)
    late = POWER / (2 * pi * material[1]) * (
        2 + log(4 * alpha(material) * PULSE / (WIDTH / 2)**2) - np.euler_gamma)
    close(late, strip_centre(PULSE, material), 0.01)
    close(grid_rise(PULSE, material, material)[0],
          strip_centre(PULSE, material), 0.01)

# Layered modal result against the two-dimensional grid.
for t in (20e-9, PULSE, 2e-6, None):
    close(modal_rise(t), grid_rise(t)[1], 0.01)
close(modal_rise(PULSE, resistance=R_INTERFACE),
      grid_rise(PULSE, resistance=R_INTERFACE)[1], 0.01)
rise_mean = modal_rise(PULSE)
rise_centre = modal_rise(PULSE, centre=True)
rise_steady = modal_rise(None)
low, high = strip_centre(PULSE, SIC), strip_centre(PULSE, GAN)
assert low < rise_centre < high

# Neighbours are not felt in the pulse, but they matter in steady state.
rise_wide = modal_rise(PULSE, pitch=2 * PITCH)
close(rise_wide, rise_mean, 2e-3)
steady_wide = modal_rise(None, pitch=2 * PITCH)
assert rise_steady > 1.1 * steady_wide

# Logarithmic growth; the finite film causes a correction of order ten percent.
decade = modal_rise(2e-6, pitch=400e-6) - modal_rise(PULSE, pitch=400e-6)
decade_formula = POWER * log(10) / (2 * pi * SIC[1])
close(decade, decade_formula, 0.20)

# Isothermal limits.
allowed = T0 * ((1 - TOLERANCE)**(-1 / EXPONENT) - 1)
power_limit = POWER * allowed / rise_mean
time_limit = pi / alpha(GAN) * (allowed * GAN[1] / (2 * FLUX))**2
time_root = brentq(lambda t: strip_centre(t, GAN) - allowed, 1e-14, 1e-8)
close(time_limit, time_root, 0.01)
assert current_drop(rise_mean) > TOLERANCE
assert current_drop(rise_mean * power_limit / POWER) < TOLERANCE * 1.000001

# Sizes of effects left out of the main estimate.
rise_joint = modal_rise(PULSE, resistance=R_INTERFACE)
base_grid = grid_rise(PULSE, steps=80)[1]
hot_grid = grid_rise(PULSE, falloff=K_FALLOFF, steps=80)[1]
rise_aniso = modal_rise(PULSE, sub=(SIC[0], 0.8 * SIC[1], SIC[2]))
rise_narrow = modal_rise(PULSE, width=0.5e-6)
rise_heavy = modal_rise(PULSE, film=(GAN[0], GAN[1], 1.1 * GAN[2]),
                        sub=(SIC[0], SIC[1], 1.1 * SIC[2]))
rise_feedback = brentq(
    lambda x: x - rise_mean * (1 + x / T0)**(-EXPONENT), 0, rise_mean)
mean_free_path = 3 * GAN[1] / (GAN[2] * SOUND_SPEED)
field = VOLTAGE / WIDTH / 1e8
assert field < BREAKDOWN_FIELD


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}g} {unit}")


show("GaN conductivity", GAN[1], "W/(m K)")
show("SiC conductivity", SIC[1], "W/(m K)")
show("GaN heat capacity", GAN[2] / 1e6, "J/(cm3 K)")
show("SiC heat capacity", SIC[2] / 1e6, "J/(cm3 K)")
show("GaN thickness", L_FILM * 1e6, "um")
show("SiC thickness", L_SUB * 1e6, "um")
show("heated width", WIDTH * 1e6, "um")
show("finger pitch", PITCH * 1e6, "um")
show("pulse length", PULSE * 1e9, "ns")
show("base temperature", T0, "K")
show("voltage", VOLTAGE, "V")
show("current per gate width", CURRENT / 1000, "A/mm")
show("power per gate width", POWER / 1000, "W/mm")
show("GaN diffusivity", alpha(GAN) * 1e4, "cm2/s")
show("SiC diffusivity", alpha(SIC) * 1e4, "cm2/s")
show("GaN L^2/alpha", L_FILM**2 / alpha(GAN) * 1e9, "ns")
show("SiC L^2/alpha", L_SUB**2 / alpha(SIC) * 1e6, "us")
show("GaN slowest time constant", tau_film * 1e9, "ns")
show("SiC slowest time constant", tau_sub * 1e6, "us")
show("pulse / GaN time constant", PULSE / tau_film, "(ratio)")
show("pulse / SiC time constant", PULSE / tau_sub, "(ratio)")
show("SiC diffusion length sqrt(alpha t)",
     sqrt(alpha(SIC) * PULSE) * 1e6, "um")
show("SiC 1D rise reached in pulse", 100 * sub_fraction, "% of final")
show("strip centre rise, all SiC", low, "K")
show("strip centre rise, all GaN", high, "K")
show("layered centre rise, 200 ns", rise_centre, "K")
show("layered mean rise, 20 ns", modal_rise(20e-9), "K")
show("layered mean rise, 200 ns", rise_mean, "K")
show("layered mean rise, 2 us", modal_rise(2e-6), "K")
show("layered mean rise, steady", rise_steady, "K")
show("steady mean rise, doubled pitch", steady_wide, "K")
show("late growth per decade, formula", decade_formula, "K")
show("growth 200 ns to 2 us, lone finger", decade, "K")
show("current exponent m", EXPONENT, "(no unit)")
show("current error, m = 1", 100 * current_drop(rise_mean), "%")
show("current error, m = 0.5", 100 * current_drop(rise_mean, 0.5), "%")
show("allowed current error", 100 * TOLERANCE, "%")
show("allowed temperature rise", allowed, "K")
show("isothermal power limit at 200 ns", power_limit / 1000, "W/mm")
show("isothermal time at full power", time_limit * 1e12, "ps")
show("interface resistance", R_INTERFACE * 1e9, "m2 K/GW")
show("GaN time constant with interface", tau_joint * 1e9, "ns")
show("mean rise with interface", rise_joint, "K")
show("conductivity falloff exponent", K_FALLOFF, "(no unit)")
show("grid mean rise, constant k", base_grid, "K")
show("grid mean rise, k falling with T", hot_grid, "K")
show("mean rise, SiC vertical k 20% lower", rise_aniso, "K")
show("mean rise, 0.5 um heated width", rise_narrow, "K")
show("mean rise, heat capacities 10% higher", rise_heavy, "K")
show("mean rise with final current throughout", rise_feedback, "K")
show("pulse-train duty", 100 * DUTY, "%")
show("average rise from pulse train", DUTY * rise_steady, "K")
show("phonon speed, rough", SOUND_SPEED, "m/s", 4)
show("one-speed phonon mean free path", mean_free_path * 1e9, "nm")
show("mean field over heated width", field, "MV/cm")
show("GaN breakdown field, rough", BREAKDOWN_FIELD, "MV/cm")
print("all good")
```

Output:

```
GaN conductivity: 160 W/(m K)
SiC conductivity: 370 W/(m K)
GaN heat capacity: 2.7 J/(cm3 K)
SiC heat capacity: 2.2 J/(cm3 K)
GaN thickness: 1 um
SiC thickness: 100 um
heated width: 1 um
finger pitch: 40 um
pulse length: 200 ns
base temperature: 300 K
voltage: 20 V
current per gate width: 0.5 A/mm
power per gate width: 10 W/mm
GaN diffusivity: 0.593 cm2/s
SiC diffusivity: 1.68 cm2/s
GaN L^2/alpha: 16.9 ns
SiC L^2/alpha: 59.5 us
GaN slowest time constant: 6.84 ns
SiC slowest time constant: 24.1 us
pulse / GaN time constant: 29.2 (ratio)
pulse / SiC time constant: 0.0083 (ratio)
SiC diffusion length sqrt(alpha t): 5.8 um
SiC 1D rise reached in pulse: 6.54 % of final
strip centre rise, all SiC: 33.2 K
strip centre rise, all GaN: 66.3 K
layered centre rise, 200 ns: 56.5 K
layered mean rise, 20 ns: 38.7 K
layered mean rise, 200 ns: 52.8 K
layered mean rise, 2 us: 64.8 K
layered mean rise, steady: 119 K
steady mean rise, doubled pitch: 91.2 K
late growth per decade, formula: 9.9 K
growth 200 ns to 2 us, lone finger: 10.8 K
current exponent m: 1 (no unit)
current error, m = 1: 15 %
current error, m = 0.5: 7.78 %
allowed current error: 1 %
allowed temperature rise: 3.03 K
isothermal power limit at 200 ns: 0.574 W/mm
isothermal time at full power: 31.2 ps
interface resistance: 20 m2 K/GW
GaN time constant with interface: 59.6 ns
mean rise with interface: 77.6 K
conductivity falloff exponent: 1.4 (no unit)
grid mean rise, constant k: 52.9 K
grid mean rise, k falling with T: 59.9 K
mean rise, SiC vertical k 20% lower: 54.4 K
mean rise, 0.5 um heated width: 66.3 K
mean rise, heat capacities 10% higher: 52.3 K
mean rise with final current throughout: 45.8 K
pulse-train duty: 0.1 %
average rise from pulse train: 0.119 K
phonon speed, rough: 5000 m/s
one-speed phonon mean free path: 35.6 nm
mean field over heated width: 0.2 MV/cm
GaN breakdown field, rough: 3 MV/cm
all good
```
